**Coupled plasmon–phonon modes of a doped polar monolayer**

The program tests the mode equation $\omega^4-\omega^2[\omega_T^2+x(S+D)]+xD\omega_T^2=0$ and the lower-branch limit $\omega_T\sqrt{D/(D+S)}$. Here $\omega_T$ is the transverse optical frequency, $S$ the ionic strength, $D$ the carrier density divided by the carrier mass, and $x=2\pi q/\kappa$ for wave number $q$ and mean surrounding permittivity $\kappa$. It asserts agreement of the formula with diagonalized equations of motion, the ordering of the branches about $\omega_T$, and the monotonic rise of the lower one. Further assertions compare the sheet potential with a finite-difference solution, the linear phonon dispersion with a dipole lattice sum, and the carrier response with a thermal integral. For rough parameters of a planar AlN monolayer at $10^{13}$ cm$^{-2}$, the ideal lower branch saturates at 98.9 meV, 1.1 meV below the transverse mode. The output also sizes interband screening, carrier motion, Landau damping, collisions, phonon dispersion and retardation. Beyond the free-electron pair-continuum edge, the local model fails: the free-electron response puts the damped phonon in the example above the transverse frequency. Exchange and correlation among the carriers, which the program leaves out, are strong at this density and can put it below.

## Program and output

```python
"""
Coupled plasmon and longitudinal optical modes of a doped polar monolayer.
Result under test (atomic Gaussian units):
    w^4 - w^2 [wT^2 + x (S + D)] + x D wT^2 = 0,
    x = 2 pi q / (kappa + 2 pi q alpha),
and, for alpha = 0, the lower root tends to wT sqrt(D / (D + S)) < wT.
q: wave number; wT: transverse optical frequency; S = Z^2/(mu A): ionic
strength (Born charge Z, reduced mass mu, cell area A); D = n/m: carrier
strength (density n, mass m); kappa: mean permittivity of the surroundings;
alpha: interband sheet polarizability, zero in the ideal model.
The example has rough parameters typical of a planar AlN monolayer.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_A = const.physical_constants["Bohr radius"][0] / const.angstrom
AMU = const.atomic_mass / const.m_e
PER_A2_TO_PER_CM2 = 1e16

# Rough inputs for the example
wT_eV, born_charge, lattice_A, mass = 0.100, 2.5, 3.1, 0.5
kappa, alpha_A, density_A2, q_example_A = 1.0, 1.0, 1.0e-3, 0.02
temperature_K, mobility_cm2, phonon_bandwidth_eV = 300.0, 200.0, 0.02
mass_Al, mass_N = 26.98, 14.01

wT = wT_eV / HARTREE_EV
area = np.sqrt(3) / 2 * (lattice_A / BOHR_A) ** 2
ion_mass = AMU * mass_Al * mass_N / (mass_Al + mass_N)
S = born_charge ** 2 / (ion_mass * area)
alpha_layer = alpha_A / BOHR_A
density = density_A2 * BOHR_A ** 2
D = density / mass
q_example = q_example_A * BOHR_A
kT = const.k * temperature_K / const.e / HARTREE_EV


def branches_from_x(x, n):
    """Closed formula; the lower root is taken from the product of roots."""
    total = wT ** 2 + x * (S + n / mass)
    product = x * n / mass * wT ** 2
    upper2 = 0.5 * (total + np.sqrt(total ** 2 - 4 * product))
    return np.sqrt(product / upper2), np.sqrt(upper2)


def branches(q, n, alpha=0.0):
    return branches_from_x(2 * np.pi * q / (kappa + 2 * np.pi * q * alpha), n)


def acceleration(u, s, q, n, alpha):
    """Newton's equations for ion displacement u and electron displacement s."""
    polarization = born_charge * u / area - n * s
    coupling = 2 * np.pi * q / kappa
    field = -coupling * polarization / (1 + coupling * alpha)
    return np.array([-wT ** 2 * u + born_charge * field / ion_mass,
                     -field / mass])


def force_matrix(q, n, alpha=0.0):
    return np.column_stack([acceleration(1.0, 0.0, q, n, alpha),
                            acceleration(0.0, 1.0, q, n, alpha)])


def modes_by_diagonalization(q, n, alpha=0.0):
    values, vectors = np.linalg.eig(-force_matrix(q, n, alpha))
    order = np.argsort(values.real)
    return np.sqrt(values.real[order]), vectors[:, order].real


def net_over_ionic(q, n):
    u, s = modes_by_diagonalization(q, n)[1][:, 0]
    ionic = born_charge * u / area
    return (ionic - n * s) / ionic


# Sheet potential between two different half-spaces, by finite differences
eps_below, eps_above, q_test, half_width, points = 1.0, 3.9, 1.0, 15.0, 6001
z = np.linspace(-half_width, half_width, points)
h = z[1] - z[0]
middle = points // 2
eps_link = np.where(np.arange(points - 1) < middle, eps_below, eps_above)
eps_node = 0.5 * (eps_link[:-1] + eps_link[1:])
bands = np.zeros((3, points - 2))
bands[0, 1:] = -eps_link[1:-1] / h ** 2
bands[1] = (eps_link[:-1] + eps_link[1:]) / h ** 2 + eps_node * q_test ** 2
bands[2, :-1] = -eps_link[1:-1] / h ** 2
source = np.zeros(points - 2)
source[middle - 1] = 4 * np.pi / h
sheet_potential = solve_banded((1, 1), bands, source)[middle - 1]
sheet_formula = 2 * np.pi / (0.5 * (eps_below + eps_above) * q_test)
poisson_ratio = sheet_potential / sheet_formula
assert abs(poisson_ratio - 1) < 1e-4

# Linear dispersion of longitudinal and transverse dipole waves on a lattice
cutoff = 600.0
index = np.arange(-700, 701)
i, j = np.meshgrid(index, index)
X, Y = (i + 0.5 * j).ravel(), (np.sqrt(3) / 2 * j).ravel()
R2 = X ** 2 + Y ** 2
keep = (R2 > 0.5) & (R2 <= cutoff ** 2)
X, Y, R2 = X[keep], Y[keep], R2[keep]
cell = np.sqrt(3) / 2
weight_L = (1 - 3 * X ** 2 / R2) / R2 ** 1.5
weight_T = (1 - 3 * Y ** 2 / R2) / R2 ** 1.5
tail_at_zero = -np.pi / (cell * cutoff)  # non-oscillating remainder at q = 0


def lattice_slopes(q):
    phase = np.cos(q * X)
    return np.array([(np.sum(w * phase) - np.sum(w) - tail_at_zero) / q
                     for w in (weight_L, weight_T)])


# Two wave numbers remove the analytic quadratic term in the dispersion
slopes = (2 * lattice_slopes(0.05) - lattice_slopes(0.10)) / (2 * np.pi / cell)
assert abs(slopes[0] - 1) < 5e-3 and abs(slopes[1]) < 5e-3

# Closed formula, bounds and monotonic rise against the equations of motion
for n_test in (0.1 * density, density, 5 * density):
    for alpha_test in (0.0, alpha_layer):
        previous = 0.0
        for q in np.geomspace(1e-4, 1.0, 25):
            exact = modes_by_diagonalization(q, n_test, alpha_test)[0]
            formula = branches(q, n_test, alpha_test)
            assert np.allclose(exact, formula, rtol=1e-7, atol=0)
            assert previous < exact[0] < wT < exact[1]
            previous = exact[0]


def ceiling(n):
    return wT * np.sqrt((n / mass) / (n / mass + S))


def saturation_q(n):
    return kappa * wT ** 2 / (2 * np.pi * (n / mass + S))


for n_test in (0.02 * density, 0.1 * density, density):
    far = modes_by_diagonalization(100.0, n_test)[0][0]
    assert abs(far / ceiling(n_test) - 1) < 1e-3
q_s = saturation_q(density)
q_far = 50 * q_s
w_far = modes_by_diagonalization(q_far, density)[0][0]
approach = 1 - (w_far / ceiling(density)) ** 2
approach_ratio = approach / ((q_s / q_far) * S / (D + S))
cancellation_ratio = -net_over_ionic(q_far, density) * q_far / q_s
assert abs(approach_ratio - 1) < 0.05
assert abs(cancellation_ratio - 1) < 0.05
w_small = modes_by_diagonalization(1e-6, density)[0][0]
assert abs(w_small ** 2 / (2 * np.pi * 1e-6 * D / kappa) - 1) < 1e-3
ceiling_layer = branches_from_x(1 / alpha_layer, density)[0]
far_layer = modes_by_diagonalization(1e3, density, alpha_layer)[0][0]
assert abs(far_layer / ceiling_layer - 1) < 1e-5
assert ceiling_layer < ceiling(density)

# Free-carrier density response at finite temperature, from its definition
nodes, node_weights = np.polynomial.legendre.leggauss(200)


def carrier_distribution(n):
    """Number of carriers per area and per unit kx, and the kx cutoff."""
    mu = kT * np.log(np.expm1(np.pi * n / (mass * kT)))
    k_max = np.sqrt(2 * mass * (max(mu, 0.0) + 40 * kT))

    def line(kx):
        energy = (kx ** 2 + (k_max * nodes) ** 2) / (2 * mass)
        filling = expit((mu - energy) / kT)
        return k_max * np.dot(node_weights, filling) / (2 * np.pi ** 2)
    return line, k_max


def carrier_response(q, w, n):
    line, k_max = carrier_distribution(n)
    options = dict(epsabs=1e-12, epsrel=1e-9, limit=200)

    def principal(c):
        if abs(c) >= k_max:
            return quad(lambda k: line(k) / (k - c), -k_max, k_max, **options)[0]
        return quad(line, -k_max, k_max, weight="cauchy", wvar=c, **options)[0]
    k1, k2 = mass * w / q - q / 2, mass * w / q + q / 2
    real = -(mass / q) * (principal(k1) - principal(k2))
    imaginary = -np.pi * (mass / q) * (line(k1) - line(k2))
    return real + 1j * imaginary


line, k_max = carrier_distribution(density)
count = quad(line, -k_max, k_max, epsabs=1e-13)[0]
mean_v2 = quad(lambda k: line(k) * k ** 2, -k_max, k_max,
               epsabs=1e-15)[0] / (density * mass ** 2)
assert abs(count / density - 1) < 1e-6
q_low = q_example / 4
drude = D * q_low ** 2 / wT ** 2
excess = carrier_response(q_low, wT, density).real / drude - 1
excess_ratio = excess / (3 * q_low ** 2 * mean_v2 / wT ** 2)
assert abs(excess_ratio - 1) < 0.03

# Effects left out of the ideal model, at the example wave number
w_ideal, w_upper = branches(q_example, density)
w_layer = branches(q_example, density, alpha_layer)[0]


def thermal_condition(w):
    return (kappa / (2 * np.pi * q_example) + S / (wT ** 2 - w ** 2)
            - carrier_response(q_example, w, density).real / q_example ** 2)


w_thermal = brentq(thermal_condition, 0.6 * wT, 0.99999 * wT, xtol=1e-11)


def landau_width(q, n):
    """Weak-damping estimate of the full width of the lower mode.

    It is taken at the ideal frequency, without the shift by carrier motion,
    and can be several times too large for free electrons at low density.
    """
    w = branches(q, n)[0]
    slope = 2 * w * S / (wT ** 2 - w ** 2) ** 2 + 2 * (n / mass) / w ** 3
    return -2 * carrier_response(q, w, n).imag / q ** 2 / slope


collision_eV = const.hbar / (mass * const.m_e * mobility_cm2 * 1e-4)
friction = np.diag([0.0, collision_eV / HARTREE_EV])
state_matrix = np.block([[np.zeros((2, 2)), np.eye(2)],
                         [force_matrix(q_example, density), -friction]])
damped = 1j * np.linalg.eigvals(state_matrix)
damped = damped[damped.real > 1e-3 * wT]
w_damped = damped[np.argmin(damped.real)]
assert w_damped.imag < 0


def landau_edge(n):
    """Zero-temperature meeting of the ideal branch and the pair continuum."""
    v_fermi = np.sqrt(2 * np.pi * n) / mass
    return brentq(lambda q: branches(q, n)[0] - v_fermi * q
                  - q ** 2 / (2 * mass), 1e-6, 1.0)


q_beyond = 2 * landau_edge(density)
response = carrier_response(q_beyond, wT, density)
w_beyond = np.sqrt(wT ** 2 + S / (kappa / (2 * np.pi * q_beyond)
                                 - response / q_beyond ** 2))
assert w_beyond.real > wT and w_beyond.imag < 0
dispersion_eV = phonon_bandwidth_eV * np.sin(q_example_A * lattice_A / 2) ** 2
retardation = q_example / const.fine_structure / w_ideal

E, K = HARTREE_EV, 1 / BOHR_A
print("Rough inputs, planar AlN monolayer, hypothetical doping")
print(f"transverse optical energy {wT_eV:.3f} eV; Born charge {born_charge:.1f} e")
print(f"lattice constant {lattice_A:.1f} A; carrier mass {mass:.1f} m_e")
print(f"atomic masses Al {mass_Al:.2f}, N {mass_N:.2f} u; kappa {kappa:.1f}")
print(f"carrier density {density_A2:.1e} A^-2 = "
      f"{density_A2 * PER_A2_TO_PER_CM2:.1e} cm^-2")
print(f"interband sheet polarizability {alpha_A:.1f} A (zero in ideal model)")
print(f"cell area {area * BOHR_A**2:.3f} A^2; reduced mass {ion_mass / AMU:.3f} u")
print(f"S {S:.4e}, D {D:.4e} atomic units; D/S {D / S:.2f}")
n_S = mass * S / BOHR_A ** 2
print(f"density n_S {n_S:.3e} A^-2 = {n_S * PER_A2_TO_PER_CM2:.3e} cm^-2")
print("Tests: numerical value / formula")
print(f"sheet potential {poisson_ratio:.6f}; approach law {approach_ratio:.4f}")
print(f"lattice slope / (2 pi/A): LO {slopes[0]:.5f}, TO {slopes[1]:.5f}")
print(f"polarization cancellation {cancellation_ratio:.4f}")
print(f"thermal correction to carrier response {excess_ratio:.4f}")
print("q (A^-1), lower, upper, bare plasmon, bare LO (eV), net/ionic P")
for q_A in (0.001, 0.002, 0.005, 0.01, 0.02, 0.04):
    q = q_A * BOHR_A
    low, high = branches(q, density)
    plasmon = np.sqrt(2 * np.pi * q * D / kappa)
    bare_LO = np.sqrt(wT ** 2 + 2 * np.pi * q * S / kappa)
    print(f"{q_A:.3f} {low * E:.5f} {high * E:.5f} {plasmon * E:.5f} "
          f"{bare_LO * E:.5f} {net_over_ionic(q, density):.4f}")
print(f"ceiling {ceiling(density) * E:.5f} eV = {ceiling(density) * E * 1e3:.2f} meV")
print(f"ceiling below TO by {(wT - ceiling(density)) * E:.5f} eV")
print(f"ceiling with interband screening {ceiling_layer * E:.5f} eV")
print(f"saturation wave number {q_s * K:.5f} A^-1 = {q_s * K * 10:.4f} nm^-1")
print("n (A^-2), ceiling (eV), q_s, T=0 Landau edge (A^-1), lower there (eV)")
for n_A2 in (1e-4, 3e-4, 1e-3):
    n = n_A2 * BOHR_A ** 2
    edge = landau_edge(n)
    print(f"{n_A2:.1e} {ceiling(n) * E:.5f} {saturation_q(n) * K:.5f} "
          f"{edge * K:.5f} {branches(edge, n)[0] * E:.5f}")
print(f"Neglected effects at q = {q_example_A:.2f} A^-1")
print(f"ideal lower mode {w_ideal * E:.5f} eV; below TO {(wT - w_ideal) * E:.5f} eV")
print(f"shift by interband screening {(w_layer - w_ideal) * E:+.6f} eV")
print(f"shift by carrier motion at {temperature_K:.0f} K "
      f"{(w_thermal - w_ideal) * E:+.6f} eV")
print(f"thermal energy {kT * E:.5f} eV; Fermi energy at T=0 "
      f"{np.pi * density / mass * E:.5f} eV")
for n_A2 in (1e-4, 3e-4, 1e-3):
    width = landau_width(q_example, n_A2 * BOHR_A ** 2)
    print(f"Landau full-width estimate at ideal frequency, 300 K, n {n_A2:.1e} A^-2: {width * E:.2e} eV")
print(f"rough mobility {mobility_cm2:.0f} cm2/Vs; collision rate {collision_eV:.5f} eV")
print(f"with collisions: energy {w_damped.real * E:.5f}, "
      f"full width {-2 * w_damped.imag * E:.6f} eV")
print(f"phonon dispersion, rough bandwidth {phonon_bandwidth_eV:.2f} eV: "
      f"{dispersion_eV:.1e} eV")
print(f"light energy / mode energy at same q {retardation:.0f}")
print(f"damped phonon beyond edge, free electrons, q {q_beyond * K:.5f} A^-1, 300 K:")
print(f"energy {w_beyond.real * E:.5f} eV, full width {-2 * w_beyond.imag * E:.5f} eV")
print("checks complete")
```

It prints:

```
Rough inputs, planar AlN monolayer, hypothetical doping
transverse optical energy 0.100 eV; Born charge 2.5 e
lattice constant 3.1 A; carrier mass 0.5 m_e
atomic masses Al 26.98, N 14.01 u; kappa 1.0
carrier density 1.0e-03 A^-2 = 1.0e+13 cm^-2
interband sheet polarizability 1.0 A (zero in ideal model)
cell area 8.323 A^2; reduced mass 9.222 u
S 1.2510e-05, D 5.6006e-04 atomic units; D/S 44.77
density n_S 2.234e-05 A^-2 = 2.234e+11 cm^-2
Tests: numerical value / formula
sheet potential 0.999997; approach law 1.0195
lattice slope / (2 pi/A): LO 1.00053, TO -0.00028
polarization cancellation 1.0199
thermal correction to carrier response 1.0072
q (A^-1), lower, upper, bare plasmon, bare LO (eV), net/ionic P
0.001 0.03707 0.10018 0.03713 0.10015 -280.0685
0.002 0.05229 0.10042 0.05251 0.10031 -117.9471
0.005 0.08121 0.10224 0.08303 0.10077 -22.1051
0.010 0.09670 0.12143 0.11742 0.10153 -2.1073
0.020 0.09832 0.16889 0.16606 0.10303 -0.5398
0.040 0.09867 0.23801 0.23485 0.10598 -0.2144
ceiling 0.09890 eV = 98.90 meV
ceiling below TO by 0.00110 eV
ceiling with interband screening 0.09885 eV
saturation wave number 0.00709 A^-1 = 0.0709 nm^-1
n (A^-2), ceiling (eV), q_s, T=0 Landau edge (A^-1), lower there (eV)
1.0e-04 0.09041 0.05928 0.08083 0.08067
3.0e-04 0.09647 0.02250 0.07647 0.09516
1.0e-03 0.09890 0.00709 0.05945 0.09876
Neglected effects at q = 0.02 A^-1
ideal lower mode 0.09832 eV; below TO 0.00168 eV
shift by interband screening -0.000116 eV
shift by carrier motion at 300 K +0.000190 eV
thermal energy 0.02585 eV; Fermi energy at T=0 0.04788 eV
Landau full-width estimate at ideal frequency, 300 K, n 1.0e-04 A^-2: 1.54e-03 eV
Landau full-width estimate at ideal frequency, 300 K, n 3.0e-04 A^-2: 1.32e-08 eV
Landau full-width estimate at ideal frequency, 300 K, n 1.0e-03 A^-2: 6.90e-13 eV
rough mobility 200 cm2/Vs; collision rate 0.01158 eV
with collisions: energy 0.09834, full width 0.000581 eV
phonon dispersion, rough bandwidth 0.02 eV: 1.9e-05 eV
light energy / mode energy at same q 401
damped phonon beyond edge, free electrons, q 0.11891 A^-1, 300 K:
energy 0.10105 eV, full width 0.00271 eV
checks complete
```
